# The Error of Freezing the Brooks–Herring Logarithm at 3kT: a program that tests the result

```python
"""Error of freezing the Brooks-Herring logarithm at E = 3 kT.

Result under test, for nondegenerate electrons in a parabolic band:
  mobility = (e/m) tau0 (8/sqrt(pi)) M(beta),
  M = mean of 1/G(beta x) over the weight x^3 exp(-x)/6, x = E/kT,
  G(b) = ln(1+b) - b/(1+b), beta = 8 m kT L^2/hbar^2,
  L = screening length, tau0 = 16 pi sqrt(2m) eps^2 (kT)^1.5/(N e^4).
Freezing replaces M by 1/G(3 beta). The signed relative error is
  delta = 1/(G(3 beta) M) - 1,
which tends to -1/3 at small beta and to zero from above at large beta.
The exact freezing point x_e obeys G(beta x_e) = 1/M and lies between
sqrt(6) and exp(digamma(4)). SI units inside; engineering units printed.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma, polygamma, spherical_jn, spherical_yn

e, hbar, kB, m0, eps0 = sc.e, sc.hbar, sc.k, sc.m_e, sc.epsilon_0
pi = np.pi

# Uniform grid in ln x: the trapezoidal rule converges very fast here.
log_step = 0.02
x_grid = np.exp(np.arange(-16.0, 5.0, log_step))


def integrate_x(values):
    return float(np.sum(values * x_grid) * log_step)


def G(b):
    b = np.asarray(b, dtype=float)
    series = b**2 / 2 - 2 * b**3 / 3 + 3 * b**4 / 4 - 4 * b**5 / 5
    return np.where(b < 1e-3, series, np.log1p(b) - b / (1 + b))


def mean_inverse_G(beta):
    return integrate_x(x_grid**3 * np.exp(-x_grid) / G(beta * x_grid)) / 6


def freezing_error(beta):
    return float(1 / (G(3 * beta) * mean_inverse_G(beta)) - 1)


def exact_freezing_point(beta):
    target = 1 / mean_inverse_G(beta)
    return brentq(lambda x: float(G(beta * x)) / target - 1, 2.0, 4.0)


def screening_length(eps, T, n):
    return np.sqrt(eps * kB * T / (e**2 * n))


def beta_of(m, eps, T, n):
    return 8 * m * kB * T * screening_length(eps, T, n)**2 / hbar**2


def tau_prefactor(m, eps, T, N):
    return 16 * pi * np.sqrt(2 * m) * eps**2 * (kB * T)**1.5 / (N * e**4)


def averaged_mobility(m, eps, T, n):
    M = mean_inverse_G(beta_of(m, eps, T, n))
    return e / m * tau_prefactor(m, eps, T, n) * 8 / np.sqrt(pi) * M


def frozen_mobility(m, eps, T, n):
    top = 128 * np.sqrt(2 * pi) * eps**2 * (kB * T)**1.5
    return top / (e**3 * np.sqrt(m) * n * float(G(3 * beta_of(m, eps, T, n))))


def band_density(m, T):
    return 2 * (m * kB * T / (2 * pi * hbar**2))**1.5


# Quadrature in ln x against adaptive quadrature in x.
for beta in (0.01, 1.0, 100.0):
    direct = sum(quad(lambda x: x**3 * np.exp(-x) / float(G(beta * x)),
                      lo, hi, epsabs=0, epsrel=1e-10)[0]
                 for lo, hi in ((0, 1), (1, 8), (8, 70))) / 6
    assert abs(direct / mean_inverse_G(beta) - 1) < 1e-8

# Strong and weak screening limits.
small = 1e-3
assert abs(freezing_error(small) - (-1 / 3 + 8 * small / 9)) < 5e-6
weight = x_grid**3 * np.exp(-x_grid) / 6
log_mean = integrate_x(weight * np.log(x_grid / 3))
log_var = integrate_x(weight * np.log(x_grid / 3)**2) - log_mean**2
a_coef = float(digamma(4) - np.log(3))
v_coef = float(polygamma(1, 4))
assert abs(log_mean - a_coef) < 1e-8 and abs(log_var - v_coef) < 1e-8


def weak_error(beta):
    Lam = np.log(3 * beta) - 1
    return a_coef / Lam - v_coef / Lam**2


for beta in (1e8, 1e12):
    Lam = np.log(3 * beta) - 1
    # The omitted terms start at the third inverse power of Lam.
    assert abs(freezing_error(beta) - weak_error(beta)) < 0.5 / Lam**3

# Curvature of 1/G: convex in ln b, concave in b^-2.
b_scan = np.geomspace(1e-2, 1e4, 400)
inverse_G = 1 / G(b_scan)
assert np.all(np.diff(inverse_G, 2) > 0)
slopes = np.diff(inverse_G) / np.diff(b_scan**-2)
assert np.all(np.diff(slopes) > 0)  # b^-2 falls along this scan

# Bracket of the exact freezing point and number of sign changes.
x_low, x_high = np.sqrt(6), float(np.exp(digamma(4)))
beta_scan = np.geomspace(1e-3, 1e10, 261)
errors = np.array([freezing_error(b) for b in beta_scan])
points = np.array([exact_freezing_point(b) for b in beta_scan])
assert np.all(points > x_low) and np.all(points < x_high)
assert np.all(errors > -1 / 3)
assert np.count_nonzero(np.diff(np.sign(errors))) == 1
beta_zero = brentq(freezing_error, 0.1, 100.0)
top_index = int(np.argmax(errors))
peak = minimize_scalar(lambda s: -freezing_error(np.exp(s)),
                       bounds=(np.log(beta_scan[top_index - 1]),
                               np.log(beta_scan[top_index + 1])),
                       method="bounded")
beta_peak, error_peak = float(np.exp(peak.x)), float(-peak.fun)

# Worked example: rough parameters of n-type GaN.
mass_ratio, eps_ratio, T, n = 0.20, 9.0, 300.0, 1e23
m, eps = mass_ratio * m0, eps_ratio * eps0
kT = kB * T
L = screening_length(eps, T, n)
beta_ex = beta_of(m, eps, T, n)
mu_avg = averaged_mobility(m, eps, T, n)
mu_frozen = frozen_mobility(m, eps, T, n)
delta_ex = mu_frozen / mu_avg - 1


def golden_rule_rate(E):
    """Momentum relaxation rate from the squared screened potential."""
    k = np.sqrt(2 * m * E) / hbar
    # w = 1 - cos(theta); potential squared in units of (e^2 L^2/eps)^2
    angular = quad(lambda w: w / (1 + 2 * (k * L)**2 * w)**2, 0, 2,
                   epsabs=0, epsrel=1e-9, limit=200)[0]
    states = m * k / (hbar**2 * (2 * pi)**3)
    return n * 2 * pi / hbar * states * 2 * pi * (e**2 * L**2 / eps)**2 * angular


coarse_x = np.exp(np.arange(-6.0, 4.5, 0.1))
tau_values = np.array([1 / golden_rule_rate(x * kT) for x in coarse_x])
flux_weight = coarse_x**2.5 * np.exp(-coarse_x)
mu_definition = e / m * np.sum(tau_values * flux_weight) / np.sum(flux_weight)
assert abs(mu_definition / mu_avg - 1) < 1e-5
tau_3kT = 1 / golden_rule_rate(3 * kT)
tau_3kT_formula = tau_prefactor(m, eps, T, n) * 3**1.5 / float(G(3 * beta_ex))
assert abs(tau_3kT / tau_3kT_formula - 1) < 1e-7
assert abs(delta_ex - freezing_error(beta_ex)) < 1e-10

# Reach of the Born approximation for a self-screening gas.
a_B = 4 * pi * eps * hbar**2 / (m * e**2)
Ry = hbar**2 / (2 * m * a_B**2)
Nc = band_density(m, T)
assert abs(L / a_B / (np.sqrt(pi / beta_ex) * Nc / n) - 1) < 1e-10


def phase_shift_cross_section(k, length, charge, lmax=70):
    """Momentum cross-section in a_B^2; k in 1/a_B, length in a_B."""
    step, r0 = 0.001, 1e-3
    count = int((np.log(15 * length) - np.log(r0)) / step)
    r = r0 * np.exp(step * np.arange(count + 1))
    ell = np.arange(lmax + 1)
    centrifugal = (ell + 0.5)**2
    local = -r**2 * k**2 - 2 * charge * r * np.exp(-r / length)

    def numerov_factor(i):
        return 1 - step**2 * (centrifugal + local[i]) / 12

    def start(i):
        return r[i]**(ell + 0.5) * (1 - charge * r[i] / (ell + 1))

    before, now = start(0) * numerov_factor(0), start(1) * numerov_factor(1)
    first = count - 12
    saved = None
    for i in range(1, count):
        if i == first:
            saved = now / numerov_factor(i) / np.sqrt(r[i])
        f = step**2 * (centrifugal + local[i])
        before, now = now, (2 + f / (1 - f / 12)) * now - before
    last = now / numerov_factor(count) / np.sqrt(r[count])
    z1, z2 = k * r[first], k * r[count]
    top = saved * spherical_jn(ell, z2) - last * spherical_jn(ell, z1)
    bottom = saved * spherical_yn(ell, z2) - last * spherical_yn(ell, z1)
    shift = np.arctan(top / bottom)
    terms = (ell[:-1] + 1) * np.sin(shift[:-1] - shift[1:])**2
    return 4 * pi / k**2 * float(np.sum(terms))


def born_cross_section(k, length, charge):
    return 2 * pi * charge**2 * float(G(4 * (k * length)**2)) / k**4


k3 = np.sqrt(3 * kT / Ry)
weak_charge = 0.03
# Averaging both signs of charge removes the next Born order.
weak_mean = 0.5 * (phase_shift_cross_section(k3, L / a_B, weak_charge)
                   + phase_shift_cross_section(k3, L / a_B, -weak_charge))
assert abs(weak_mean / born_cross_section(k3, L / a_B, weak_charge) - 1) < 5e-3
born_ratios = []
for x in (1.5, 3.0, 6.0):
    k = np.sqrt(x * kT / Ry)
    born_ratios.append((x, phase_shift_cross_section(k, L / a_B, 1.0)
                        / born_cross_section(k, L / a_B, 1.0)))


def fermi_mobility(density):
    """Average and screening with Fermi-Dirac statistics."""
    def filling(eta):
        occupation = 1 / (1 + np.exp(x_grid - eta))
        return 2 / np.sqrt(pi) * integrate_x(np.sqrt(x_grid) * occupation)
    eta = brentq(lambda h: filling(h) / (density / Nc) - 1, -25, 15)
    slope = 1 / (4 * np.cosh((x_grid - eta) / 2)**2)
    response = 2 / np.sqrt(pi) * integrate_x(np.sqrt(x_grid) * slope)
    beta = beta_of(m, eps, T, Nc * response)
    tau = tau_prefactor(m, eps, T, density) * x_grid**1.5 / G(beta * x_grid)
    return (e / m * integrate_x(tau * x_grid**1.5 * slope)
            / integrate_x(x_grid**1.5 * slope))


assert abs(fermi_mobility(1e19) / averaged_mobility(m, eps, T, 1e19) - 1) < 1e-4
fermi_changes = [(d, fermi_mobility(d) / averaged_mobility(m, eps, T, d) - 1)
                 for d in (1e23, 1e24)]

# Incomplete ionization of donors with twofold spin degeneracy.
donor_depth = 0.025 * e
eta_donor = brentq(lambda h: Nc * np.exp(h)
                   - n / (1 + 2 * np.exp(h + donor_depth / kT)), -25, 5)
n_ionized = Nc * np.exp(eta_donor)
ionization_change = averaged_mobility(m, eps, T, n_ionized) / mu_avg - 1
mass_change = averaged_mobility(1.1 * m, eps, T, n) / mu_avg - 1

# Polar optical phonon absorption at the mean thermal energy.
phonon, eps_inf = 0.091 * e, 5.3 * eps0
E_th = 1.5 * kT
k_in = np.sqrt(2 * m * E_th) / hbar
k_out = np.sqrt(2 * m * (E_th + phonon)) / hbar
phonon_number = 1 / np.expm1(phonon / kT)
polar = 1 / eps_inf - 1 / eps
angle = quad(lambda c: k_in**2 / (k_in**2 + k_out**2 - 2 * k_in * k_out * c),
             -1, 1)[0] / k_in**2
phonon_rate = (2 * pi / hbar * phonon_number * e**2 * phonon / 2 * polar
               * m * k_out / (hbar**2 * (2 * pi)**3) * 2 * pi * angle)
alpha = e**2 / (4 * pi * hbar) * np.sqrt(m / (2 * phonon)) * polar
closed_rate = (2 * alpha * phonon / hbar * phonon_number
               * np.sqrt(phonon / E_th) * np.arcsinh(np.sqrt(E_th / phonon)))
assert abs(phonon_rate / closed_rate - 1) < 1e-7
mu_phonon = e / (m * phonon_rate)
total_avg = 1 / (1 / mu_avg + 1 / mu_phonon)
total_frozen = 1 / (1 / mu_frozen + 1 / mu_phonon)

print("UNIVERSAL CURVE (dimensionless)")
print(f"a = {a_coef:.5f}, v = {v_coef:.5f}")
print(f"bounds on x_e: {x_low:.4f} to {x_high:.4f}")
for beta in (1e-3, 0.1, 1, 3, 10, 30, 100, 1e3, 1e6):
    print(f"beta {beta:9.3g}: delta {100 * freezing_error(beta):8.3f} %, "
          f"x_e {exact_freezing_point(beta):.4f}")
for beta in (100, 1e3, 1e6):
    print(f"weak-screening formula, beta {beta:.3g}: "
          f"{100 * weak_error(beta):.3f} %")
print(f"sign change at beta = {beta_zero:.4f}")
print(f"largest positive delta = {100 * error_peak:.3f} % "
      f"at beta = {beta_peak:.2f}")
print("GaN EXAMPLE (rough parameters)")
print(f"mass {mass_ratio:.2f} m0, relative permittivity {eps_ratio:.1f}")
print(f"T = {T:.0f} K, kT = {1e3 * kT / e:.3f} meV, n = N = {n / 1e6:.1e} cm^-3")
print(f"screening length = {L * 1e9:.3f} nm")
print(f"beta = {beta_ex:.3f}, G(3 beta) = {float(G(3 * beta_ex)):.4f}")
print(f"M(beta) = {mean_inverse_G(beta_ex):.5f}")
print(f"tau0 = {tau_prefactor(m, eps, T, n) * 1e12:.4f} ps")
print(f"tau at 3 kT = {tau_3kT * 1e12:.4f} ps")
print(f"averaged mobility = {mu_avg * 1e4:.1f} cm2/Vs")
print(f"golden-rule average = {mu_definition * 1e4:.1f} cm2/Vs")
print(f"frozen mobility = {mu_frozen * 1e4:.1f} cm2/Vs")
print(f"delta = {100 * delta_ex:.3f} %, x_e = {exact_freezing_point(beta_ex):.4f}")
for temp, density in ((300, 1e21), (300, 1e22), (300, 1e24), (450, 1e23)):
    b = beta_of(m, eps, temp, density)
    print(f"{temp} K, {density / 1e6:.0e} cm^-3: beta {b:.2f}, mobility "
          f"{1e4 * averaged_mobility(m, eps, temp, density):.0f} cm2/Vs, "
          f"delta {100 * freezing_error(b):.3f} %")
print("NEGLECTED EFFECTS")
print(f"Nc = {Nc / 1e6:.3e} cm^-3, n/Nc = {n / Nc:.4f}")
print(f"density at sign change = {n * beta_ex / beta_zero / 1e6:.3e} cm^-3")
print(f"a_B = {a_B * 1e9:.3f} nm, Rydberg = {1e3 * Ry / e:.2f} meV")
print(f"2L/a_B = {2 * L / a_B:.3f}, 1/(k a_B) at 3 kT = {1 / k3:.3f}")
for x, ratio in born_ratios:
    print(f"phase-shift/Born cross-section at {x:.1f} kT = {ratio:.4f}")
for density, change in fermi_changes:
    print(f"Fermi statistics at {density / 1e6:.0e} cm^-3: {100 * change:+.2f} %")
print(f"donor depth = {1e3 * donor_depth / e:.0f} meV, "
      f"ionized fraction = {n_ionized / n:.4f}")
print(f"mobility change by incomplete ionization, without neutral-donor scattering = {100 * ionization_change:+.1f} %")
print(f"mobility change for 10 % heavier mass = {100 * mass_change:+.2f} %")
print(f"phonon {1e3 * phonon / e:.0f} meV, eps_inf/eps0 {eps_inf / eps0:.1f}, "
      f"alpha {alpha:.3f}")
print(f"phonon absorption time at 1.5 kT = {1e12 / phonon_rate:.4f} ps")
print(f"phonon mobility estimate = {mu_phonon * 1e4:.0f} cm2/Vs")
print(f"mobility if inverse mobilities are added (too high for joint scattering) = {total_avg * 1e4:.0f} cm2/Vs")
print(f"freezing error if inverse mobilities are added (not valid for joint scattering) = "
      f"{100 * (total_frozen / total_avg - 1):.3f} %")
print("all assertions hold")
```

It prints:

```
UNIVERSAL CURVE (dimensionless)
a = 0.15751, v = 0.28382
bounds on x_e: 2.4495 to 3.5118
beta     0.001: delta  -33.245 %, x_e 2.4502
beta       0.1: delta  -25.976 %, x_e 2.5152
beta         1: delta   -5.983 %, x_e 2.8003
beta         3: delta   -0.244 %, x_e 2.9874
beta        10: delta    1.767 %, x_e 3.1427
beta        30: delta    2.095 %, x_e 3.2348
beta       100: delta    2.008 %, x_e 3.2996
beta     1e+03: delta    1.652 %, x_e 3.3683
beta     1e+06: delta    0.984 %, x_e 3.4400
weak-screening formula, beta 100: 2.066 %
weak-screening formula, beta 1e+03: 1.670 %
weak-screening formula, beta 1e+06: 0.985 %
sign change at beta = 3.2576
largest positive delta = 2.098 % at beta = 34.74
GaN EXAMPLE (rough parameters)
mass 0.20 m0, relative permittivity 9.0
T = 300 K, kT = 25.852 meV, n = N = 1.0e+17 cm^-3
screening length = 11.339 nm
beta = 69.797, G(3 beta) = 4.3537
M(beta) = 0.22507
tau0 = 0.7795 ps
tau at 3 kT = 0.9303 ps
averaged mobility = 6963.3 cm2/Vs
golden-rule average = 6963.3 cm2/Vs
frozen mobility = 7106.2 cm2/Vs
delta = 2.053 %, x_e = 3.2832
300 K, 1e+15 cm^-3: beta 6979.69, mobility 340937 cm2/Vs, delta 1.397 %
300 K, 1e+16 cm^-3: beta 697.97, mobility 45759 cm2/Vs, delta 1.706 %
300 K, 1e+18 cm^-3: beta 6.98, mobility 1429 cm2/Vs, delta 1.442 %
450 K, 1e+17 cm^-3: beta 157.04, mobility 10807 cm2/Vs, delta 1.941 %
NEGLECTED EFFECTS
Nc = 2.244e+18 cm^-3, n/Nc = 0.0446
density at sign change = 2.143e+18 cm^-3
a_B = 2.381 nm, Rydberg = 33.59 meV
2L/a_B = 9.524, 1/(k a_B) at 3 kT = 0.658
phase-shift/Born cross-section at 1.5 kT = 0.9135
phase-shift/Born cross-section at 3.0 kT = 0.9622
phase-shift/Born cross-section at 6.0 kT = 0.9869
Fermi statistics at 1e+17 cm^-3: +0.56 %
Fermi statistics at 1e+18 cm^-3: +1.55 %
donor depth = 25 meV, ionized fraction = 0.8361
mobility change by incomplete ionization, without neutral-donor scattering = +14.9 %
mobility change for 10 % heavier mass = -6.67 %
phonon 91 meV, eps_inf/eps0 5.3, alpha 0.424
phonon absorption time at 1.5 kT = 0.2974 ps
phonon mobility estimate = 2615 cm2/Vs
mobility if inverse mobilities are added (too high for joint scattering) = 1901 cm2/Vs
freezing error if inverse mobilities are added (not valid for joint scattering) = 0.552 %
all assertions hold
```
